# Area ratio and sheath voltage in a spherical-shell discharge: margin comments

Two concentric spheres bound a capacitively coupled discharge in N₂ at 5 Pa. The inner electrode $a$ has the smaller area, the outer electrode $b$ the larger one. The annotated result says that the mean sheath voltages obey

$$\frac{V_a}{V_b}=\left(\frac{A_b}{A_a}\right)^{\alpha}\left(\frac{n_b}{n_a}\right)^{\beta},$$

where $n_a,n_b$ are the plasma densities at the two sheath edges. The exponents depend on how ions cross the sheath. The comments below derive them, infer the sheath law and the ion mean free path from a set of readings, and account for the density ratio.

**Conventions.** $V$ is positive and is the time-averaged drop from plasma to electrode. $R_a$ and $R_b$ are the radii of the two plasma edges, and $A=4\pi R^2$. Sheaths are thin compared with these radii, so each is treated as planar. They contain no ionisation.

## Comment 1: what "equal current" means

The current $I$ is common to both sheaths, not the current density. A sheath of width $s$ is taken as a capacitor $C=\varepsilon_0A/s$. Let the rf voltage amplitude be $\kappa V$, with the same $\kappa$ at both electrodes. At angular frequency $\omega$ the current amplitude is $\omega\varepsilon_0 A\kappa V/s$, and continuity gives

$$\frac{V_aA_a}{s_a}=\frac{V_bA_b}{s_b}.$$

If $s$ were equal at both sides, the voltage ratio would be $A_b/A_a$. Any higher power comes from the dependence of $s$ on $V$.

## Comment 2: where the sheath law enters

Let the ions respond to the mean field, and let the sheath be free of electrons. Ions enter at the Bohm speed $u_B$, so the ion current density is $J=en u_B$. The electron temperature and the ion species are the same at both edges.

*Free fall.* Ions start with negligible energy and do not collide. Poisson's equation then gives Child's law,

$$J=\frac49\,\varepsilon_0\sqrt{\frac{2e}{M}}\,\frac{V^{3/2}}{s^2}.$$

*Constant mean free path.* With mean free path $\lambda$ much smaller than $s$, the drift speed in a field $E$ is taken as $u=k\sqrt E$, with $k=\sqrt{2e\lambda/(\pi M)}$. Poisson's equation $dE/dx=J/(\varepsilon_0k\sqrt E)$, with $E=0$ at the plasma edge $x=0$, gives

$$E=\left(\frac{3Jx}{2\varepsilon_0k}\right)^{2/3}.$$

Integration from 0 to $s$ gives

$$J=c\,\varepsilon_0k\,\frac{V^{3/2}}{s^{5/2}},\qquad c=\frac23\left(\frac53\right)^{3/2}.$$

Both laws have the form $n\propto V^{3/2}/s^m$, with $m=2$ or $m=5/2$. Hence $s\propto V^{3/(2m)}n^{-1/m}$, and the condition of Comment 1 says that $A\,V^{1-3/(2m)}n^{1/m}$ is equal at the two electrodes. Solving for the voltages,

$$\alpha=\frac{2m}{2m-3},\qquad \beta=\frac{2}{2m-3}.$$

Free fall therefore has $(\alpha,\beta)=(4,2)$, and constant mean free path has $(5/2,1)$.

*Matrix sheath.* A uniform ion density gives $V=ens^2/(2\varepsilon_0)$, so that $A\sqrt{Vn}$ is equal at both sides. This has $(\alpha,\beta)=(2,1)$ and lies outside the family in $m$.

## Comment 3: readings that can decide between the laws

The following values were made for this exercise and rounded as data are. In each run the plasma is 8 cm thick, so $R_b=R_a+L$ with $L$ fixed. The ion current densities are those arriving at the electrodes.

| Run | $R_a$ (cm) | $V_a$ (V) | $V_b$ (V) | $J_a$ (A/m²) | $J_b$ (A/m²) | $s_a$ (mm) |
|---|---|---|---|---|---|---|
| 1 | 16.0 | 702 | 120 | 1.33 | 1.02 | 10.4 |
| 2 | 20.0 | 645 | 150 | 1.25 | 1.01 | 9.90 |
| 3 | 28.0 | 588 | 195 | 1.20 | 1.02 | 9.70 |
| 4 | 40.0 | 528 | 240 | 1.16 | 1.03 | 9.10 |

Independent standard errors are 1 percent for each voltage, 1 percent for each current density and 2 percent for each width. A common scale error of 1 percent is allowed in all values of $\ln(A_b/A_a)$. The gas temperature is 300 K. The ions are taken to be N₂⁺ with mass 28.01 amu.

The unknowns are the sheath exponent $m$, the density exponent $p$ defined by $n_a/n_b=(A_b/A_a)^p$, and the mean free path $\lambda$.

## Comment 4: one slope is not enough

Define for each run

$$X=\ln\frac{A_b}{A_a},\qquad Z=\ln\frac{V_a}{V_b},\qquad Y=\ln\frac{J_a}{J_b}=\ln\frac{n_a}{n_b}.$$

The last equality uses the common Bohm speed. Equal areas imply equal voltages and densities by symmetry, so the lines $Z=qX$ and $Y=pX$ pass through the origin. Relative errors are the same in every run, so all points have equal weight. Least squares gives

$$q=\frac{\sum XZ}{\sum X^2},\qquad p=\frac{\sum XY}{\sum X^2}.$$

The readings yield $q=$ 2.18 and $p=$ 0.323. The observed area exponent $q$ is not $\alpha$, because the density ratio also varies with area:

$$q=\alpha-\beta p=\frac{2m-2p}{2m-3}.$$

Solving for the sheath exponent,

$$m=\frac{3q-2p}{2(q-1)}.$$

The result is $m=$ 2.500. A reader who equated $q$ with $\alpha$ would have set $p=0$ and found $3q/[2(q-1)]=$ 2.77 instead.

## Comment 5: how the errors reach $m$

A ratio of two voltages has logarithmic error $\sqrt2\,\delta_V$, where $\delta_V$ is the relative error of one voltage. The fitted slopes therefore have standard errors

$$\sigma_q=\frac{\sqrt2\,\delta_V}{\sqrt{\sum X^2}},\qquad
\sigma_p=\frac{\sqrt2\,\delta_J}{\sqrt{\sum X^2}}.$$

Here they are 0.0116 and 0.0116. Differentiation of the formula for $m$ gives

$$\frac{\partial m}{\partial q}=-\frac{3-2p}{2(q-1)^2},\qquad
\frac{\partial m}{\partial p}=-\frac1{q-1}.$$

A common scale error acts differently. If every $X$ is replaced by $(1+\xi)X$, both slopes are divided by $1+\xi$. To first order,

$$\delta m=\frac{m}{q-1}\,\xi.$$

The three independent contributions add in quadrature:

$$\sigma_m^2=\left(\frac{\partial m}{\partial q}\sigma_q\right)^2+\left(\frac{\partial m}{\partial p}\sigma_p\right)^2+\left(\frac{m\,\xi}{q-1}\right)^2.$$

This gives $\sigma_m=$ 0.025, of which the scale error alone supplies 0.021. The inferred $m$ agrees with $5/2$ within one standard error and lies more than ten standard errors from the free-fall value 2.

The matrix sheath needs its own test. It predicts $q=2-p$, which is 1.68. The difference $q+p-2$ has variance $\sigma_q^2+\sigma_p^2+(q+p)^2\xi^2$, and the readings put it more than ten standard errors from zero. Among the three laws, the data select constant mean free path.

## Comment 6: the width fixes the mean free path

The ratios cannot give $\lambda$ through the sheath law, because $\lambda$ cancels between the electrodes. One absolute width supplies it. Inserting $k$ in the selected law and solving,

$$\lambda=\frac{\pi M}{2e}\,\frac{J_a^2s_a^5}{c^2\varepsilon_0^2V_a^3}.$$

The geometric mean over the four runs is $\lambda=$ 1.66 mm. Taking logarithms turns the powers into error factors:

$$\delta\ln\lambda=2\,\delta\ln J_a+5\,\delta\ln s_a-3\,\delta\ln V_a.$$

For $N=4$ independent runs,

$$\sigma_{\ln\lambda}=\sqrt{\frac{4\delta_J^2+25\delta_s^2+9\delta_V^2}{N}}.$$

The relative error is 5.3 percent, or 0.088 mm. The width contributes the largest term under the root.

With the ideal-gas density $P/(k_BT)$ at gas pressure $P$, the corresponding ion-neutral cross section is

$$\sigma_i=\frac{k_BT}{P\lambda}=\text{4.98}\times10^{-19}\ \mathrm{m^2}.$$

It carries the same relative error, since $P$ and $T$ are given. This is a parameter of the exercise's model.

The premises can be compared with the result. In run 1, $s_a/R_a$ is 0.065. Comment 1 gives the other width as $s_b=s_aV_bA_b/(V_aA_a)=$ 4.00 mm, which is 2.4 mean free paths.

## Comment 7: why the small electrode has the denser edge

The sheath analysis does not determine $p$. The plasma between the sheaths does. Let ionisation occur at a uniform frequency $\nu$ per electron, and let $r$ increase outwards. Let the ion drift obey the same constant-mean-free-path law as in the sheath. Boltzmann electrons with uniform temperature $T_e$, in volts, give $E=-T_e\,n'/n$, so that

$$u|u|=-K^2\frac{n'}{n},\qquad K^2=\frac{2\lambda u_B^2}{\pi},\qquad u_B^2=\frac{eT_e}{M}.$$

Measure speed in units of $u_0=(\nu K^2)^{1/3}$ and length in units of $\ell=u_0/\nu$. With $w=u/u_0$ and flux $\Gamma=nw$, force balance and continuity become

$$nn'=-\Gamma|\Gamma|,\qquad \Gamma'+\frac{2\Gamma}{r}=n.$$

The missing step is to form $H=n^3+|\Gamma|^3$. The ionisation terms cancel in its derivative, leaving

$$\frac{dH}{dr}=-\frac{6|\Gamma|^3}{r}.$$

The flow reaches $w=-w_e$ at $a$ and $w=+w_e$ at $b$, with $w_e=u_B/u_0$. At either edge $H=n^3(1+w_e^3)$, and the bracket cancels in the ratio. Therefore

$$\ln\frac{n_a}{n_b}=2\int_{R_a}^{R_b}f\,\frac{dr}{r},\qquad f=\frac{|w|^3}{1+|w|^3}.$$

Since $\ln(A_b/A_a)=2\int dr/r$, the exponent $p$ is the average of $f$ over $\ln r$. The function $f$ lies between 0 and 1, so $p$ does too, and the smaller electrode has the higher edge density. With the sheath law found above, $q=5/2-p$. The density ratio therefore lowers the exponent.

## Comment 8: a value for the density exponent

For a shell thin compared with its radius, the leading order uses the planar relation $dr=dw/(1+|w|^3)$ and a constant weight $1/r$. Define

$$G(w_e)=\int_0^{w_e}\frac{dw}{1+w^3}.$$

Integration by parts of $w^3/(1+w^3)^2$ gives

$$p=\frac13-\frac{w_e}{3(1+w_e^3)G(w_e)}.$$

The thickness is $L=2\ell G$. From the definitions, $\ell=2\lambda w_e^2/\pi$, so $w_e$ follows from

$$w_e^2\,G(w_e)=\frac{\pi L}{4\lambda}.$$

The inferred mean free path gives $w_e=$ 5.63 and $p=$ 0.325. This agrees with the slope 0.323 from the current densities within its standard error. The predicted voltage exponent is $5/2-p=$ 2.18, against the fitted 2.18. In the limit $\lambda/L\to0$, $w_e$ grows without bound, $p\to1/3$ and $q\to13/6$.

Curvature can be restored through the full equation

$$\frac{dw}{dr}=1+|w|^3-\frac{2w}{r}.$$

Let the flow reverse at $r=\rho$, with an assumed value $\rho=$ 5.5, and keep the same $w_e$. To first order in $1/\rho$ the profile is

$$r=\rho\pm G(|w|)+\frac2\rho\int_0^{|w|}\frac{t\,dt}{(1+t^3)^2},$$

with the upper sign for $w>0$ and the lower for $w<0$. This profile is inserted in

$$\frac{dr}{r}=\frac{dw}{r(1+|w|^3)-2w}.$$

Integration from $-w_e$ to $w_e$ gives a shell with $R_b/R_a=$ 1.54, more than in any of the four runs. The average of $f$ with this weight gives the density exponent 0.323, within 2 percent of the thin-shell value.

## Comment 9: the inference that should not be reversed

It is tempting to obtain $\lambda$ from $p$ and omit the width measurement. Combining the last two relations for the thin shell gives

$$\frac13-p=\frac{4\lambda}{3\pi L}\,\frac{1}{1+w_e^{-3}}.$$

For $w_e\gg1$ the last factor tends to 1, and an error in $p$ becomes

$$\sigma_\lambda=\frac{3\pi L}{4}\,\sigma_p.$$

With the present current readings this is 2.18 mm, larger than $\lambda$ itself. The reason is that $\lambda$ enters through the small difference between $p$ and $1/3$. The same insensitivity helps in the forward direction: the error of $\lambda$ found in Comment 6 changes $4\lambda/(3\pi L)$ by 4.7 × 10⁻⁴.

The readings thus assign separate tasks to separate data. Voltage and current ratios together identify the sheath law, the absolute width gives the mean free path, and the shell model then predicts the density exponent without a further fitted parameter.